# Load-proportional contact area of a rough polishing pad, derived two ways: verification in Python

```python
# Result under test: for a rough pad with exponentially distributed heights,
#   real area / nominal area = sqrt(pi) * sqrt(R/s) * p / Estar,
# valid while the separation d of wafer and height origin is not negative.
# R: tip radius, s: decay length of heights, eta: asperities per area,
# p: nominal pressure on asperities, Estar = E/(1-nu^2), delta: compression.
# Working units: micrometre, MPa, micronewton (1 MPa um^2 = 1 uN).
import numpy as np
import sympy as sp
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import exponnorm, norm

pi = np.pi
young, poisson = 100.0, 0.4
R, s, eta, pressure = 50.0, 3.0, 200e-6, 0.020
yield_stress = 10.0
viscosity, speed, land = 1e-3, 1.0, 2e-3       # Pa s, m/s, m
thickness = 2000.0                             # pad thickness, um
adhesion_energy = 0.05                         # J/m^2 = uN/um
Estar = young / (1 - poisson**2)
rng = np.random.default_rng(7)

# ---- Point load on a half-space z>0 (unit load, unit shear modulus) ----
x, y, z, nu = sp.symbols('x y z nu', real=True)
rho = sp.sqrt(x**2 + y**2 + z**2)
coords = (x, y, z)
lateral = z / rho**3 - (1 - 2*nu) / (rho * (rho + z))
u = [x*lateral/(4*sp.pi), y*lateral/(4*sp.pi),
     (z**2/rho**3 + 2*(1 - nu)/rho)/(4*sp.pi)]
div = sum(sp.diff(ui, c) for ui, c in zip(u, coords))
stress = [2*(sp.diff(ui, c) + nu/(1 - 2*nu)*div) for ui, c in zip(u, coords)]
shear = sp.diff(u[0], z) + sp.diff(u[2], x)
for nu_value in (sp.Rational(1, 4), sp.Rational(2, 5)):
    inside = {x: sp.Rational(3, 10), y: -sp.Rational(1, 2),
              z: sp.Rational(7, 10), nu: nu_value}
    surface = {**inside, z: 0}
    for ui, c in zip(u, coords):
        laplacian = sum(sp.diff(ui, q, 2) for q in coords)
        residual = (1 - 2*nu)*laplacian + sp.diff(div, c)
        assert abs(float(sp.N(residual.subs(inside), 30))) < 1e-12
    assert abs(float(sp.N(shear.subs(surface), 30))) < 1e-12
    assert abs(float(sp.N(stress[2].subs(surface), 30))) < 1e-12
    nv = float(nu_value)
    surface_u = float(sp.N(u[2].subs(surface), 30))
    modulus = 2*(1 + nv)/(1 - nv**2)
    assert abs(surface_u*pi*modulus*np.hypot(0.3, 0.5) - 1) < 1e-12
sxx, syy, szz = [sp.lambdify((x, y, z), t.subs(nu, sp.Rational(2, 5)), 'numpy')
                 for t in stress]
total = quad(lambda r: 2*pi*r*szz(r, 0.0, 1.0), 0, np.inf)[0]
assert abs(total + 1) < 1e-7

# ---- Hertz contact: contact radius 1, unit modulus, tip radius 8 ----
tip = 8.0
peak = 2/(pi*tip)
for r in (0.0, 0.4, 0.8):
    integral = dblquad(
        lambda t, f: np.sqrt(max(0.0, 1 - r*r - 2*r*t*np.cos(f) - t*t)),
        0, 2*pi, 0,
        lambda f: -r*np.cos(f) + np.sqrt(1 - (r*np.sin(f))**2))[0]
    assert abs(peak*integral/pi - (1/tip - r*r/(2*tip))) < 1e-6
r_out = 1.3
outside = dblquad(lambda q, f: q*np.sqrt(max(0.0, 1 - q*q))
                  / np.sqrt(r_out**2 + q*q - 2*r_out*q*np.cos(f)),
                  0, 2*pi, 0, 1)[0]*peak/pi
assert outside > 1/tip - r_out**2/(2*tip)      # surfaces do not overlap
sphere_load = quad(lambda q: 2*pi*q*peak*np.sqrt(1 - q*q), 0, 1)[0]
assert abs(sphere_load - 4/3*np.sqrt(tip)*(1/tip)**1.5) < 1e-8


def contact_area(delta):
    return pi*R*delta


def hertz(delta, modulus=Estar):
    return 4/3*modulus*np.sqrt(R)*delta**1.5


def exp_pdf(h):
    return np.exp(-h/s)/s


def height_sum(law, d, pdf=exp_pdf, floor=0.0, span=45*s):
    """Average over all asperities of law(height-d), touching ones only."""
    low = max(d, floor)
    return quad(lambda h: law(h - d)*pdf(h), low, low + span,
                epsabs=0, epsrel=1e-8, limit=300)[0]


def solve_contact(p, modulus=Estar):
    """Separation, contact density, area fraction from height integrals."""
    def load(delta):
        return hertz(delta, modulus)
    d = brentq(lambda g: np.log(eta*height_sum(load, g)/p), 0, 20*s)
    density = eta*height_sum(lambda delta: 1.0, d)
    return d, density, eta*height_sum(contact_area, d)


# ---- Main law against height integrals and random asperities ----
coefficient = np.sqrt(pi*R/s)/Estar
p_sat = np.sqrt(pi)*Estar*eta*np.sqrt(R)*s**1.5
assert abs(eta*height_sum(hertz, 0.0)/p_sat - 1) < 1e-6
table = []
for p in (0.010, 0.020, 0.040):
    d, density, fraction = solve_contact(p)
    assert abs(fraction/(coefficient*p) - 1) < 1e-6
    assert abs(d - s*np.log(p_sat/p)) < 1e-5
    table.append((p, d, density, fraction))
gap, density, fraction = table[1][1:]
mean_area, mean_load = fraction/density, pressure/density
assert abs(mean_area/(pi*R*s) - 1) < 1e-6
assert abs(mean_load/(np.sqrt(pi)*Estar*np.sqrt(R)*s**1.5) - 1) < 1e-6
heights = rng.exponential(s, 2_000_000)
for d in (s, 3*s):
    delta = heights[heights > d] - d
    assert abs(delta.mean()/s - 1) < 0.03
    ratio = contact_area(delta).sum()/hertz(delta).sum()
    assert abs(ratio/coefficient - 1) < 0.03
all_touch = (height_sum(contact_area, -s)/height_sum(hertz, -s))/coefficient
assert all_touch < 0.95                        # law fails past saturation

# ---- Yield: stress difference on the axis under a Hertz contact ----
def axis_difference(depth):
    return abs(quad(lambda r: 2*pi*r*np.sqrt(1 - r*r)*(szz(r, 0.0, depth)
               - 0.5*(sxx(r, 0.0, depth) + syy(r, 0.0, depth))), 0, 1)[0])


best = minimize_scalar(lambda t: -axis_difference(t), bounds=(0.1, 1.5),
                       method='bounded')
depth, stress_factor = best.x, -best.fun
closed = abs(-1.5/(1 + depth**2)
             + (1 + poisson)*(1 - depth*np.arctan(1/depth)))
assert abs(closed - stress_factor) < 1e-6
peak_yield = yield_stress/stress_factor
delta_yield = R*(pi*peak_yield/(2*Estar))**2
yielded = np.exp(-delta_yield/s)
delta = heights[heights > 2*s] - 2*s
assert abs((delta > delta_yield).mean() - yielded) < 0.01


def capped(cap):
    return lambda t: min(hertz(t), cap*contact_area(t))


cap_factors = []
for cap in (2/3*peak_yield, 3*yield_stress):
    law = capped(cap)
    ratios = [height_sum(contact_area, d)/height_sum(law, d)
              for d in (0.0, 2*s, gap)]
    assert np.ptp(ratios)/ratios[0] < 1e-5     # still proportional
    cap_factors.append(ratios[0]/coefficient)

# ---- Slurry pressure: best plane wedge, from the Reynolds equation ----
def wedge_mean(K):
    def film(X):
        return K - (K - 1)*X
    h0 = quad(lambda X: film(X)**-2, 0, 1)[0]/quad(lambda X: film(X)**-3, 0, 1)[0]
    return quad(lambda X: 6*(film(X) - h0)/film(X)**3*(1 - X), 0, 1)[0]


assert abs(wedge_mean(2.0) - 6*(np.log(2) - 2/3)) < 1e-8
wedge = minimize_scalar(lambda K: -wedge_mean(K), bounds=(1.1, 6),
                        method='bounded')
fluid_kPa = -wedge.fun*viscosity*speed*land/(gap*1e-6)**2/1e3

# ---- Elastic coupling through randomly placed neighbours ----
def coupling_variance(n, mean_square_load, inner, outer, modulus):
    return 2*n*mean_square_load*np.log(outer/inner)/(pi*modulus**2)


trials, inner, outer = 20000, 0.2, 3.0
counts = rng.poisson(pi*(outer**2 - inner**2), trials)
owner = np.repeat(np.arange(trials), counts)
dist = np.sqrt(rng.uniform(inner**2, outer**2, counts.sum()))
loads = rng.exponential(1.0, counts.sum())**1.5
shifts = np.bincount(owner, weights=loads/(pi*dist), minlength=trials)
assert abs(shifts.var()/coupling_variance(1, 6, inner, outer, 1) - 1) < 0.12
mean_square = height_sum(lambda t: hertz(t)**2, 0.0)
contact_radius = np.sqrt(R*s)
coupling = np.sqrt(coupling_variance(density, mean_square, contact_radius,
                                     thickness, Estar))
smeared = exponnorm(s/coupling, loc=0, scale=coupling).pdf
ratio = (height_sum(contact_area, gap, smeared)
         / height_sum(hertz, gap, smeared))
assert abs(ratio/coefficient - 1) < 1e-5

# ---- Gaussian heights of the same standard deviation ----
def gaussian_area(p):
    pdf = norm(0, s).pdf
    def total(law, d):
        return eta*height_sum(law, d, pdf, -np.inf, 12*s)
    d = brentq(lambda g: np.log(total(hertz, g)/p), -s, 6*s)
    return total(contact_area, d)


gauss_fraction = gaussian_area(pressure)
gauss_growth = gaussian_area(2*pressure)/gauss_fraction
assert 1.8 < gauss_growth < 1.99

# ---- Softening, adhesion and tip shape ----
soft_fraction = solve_contact(pressure, 0.8*Estar)[2]
elastic_energy = height_sum(
    lambda t: quad(hertz, 0, t)[0], 0.0)
assert abs(elastic_energy/(mean_load*s) - 1) < 1e-5
adhesion_ratio = adhesion_energy*mean_area/elastic_energy
profile_error = ((R - np.sqrt(R**2 - contact_radius**2))
                 / (contact_radius**2/(2*R)) - 1)

print(f"Young modulus of pad: {young:.0f} MPa")
print(f"Poisson ratio of pad: {poisson:.1f}")
print(f"Contact modulus Estar: {Estar:.2f} MPa")
print(f"Tip radius R: {R:.0f} um")
print(f"Height decay length s: {s:.0f} um")
print(f"Asperity density eta: {eta*1e6:.0f} per mm^2")
print(f"Nominal pressure p: {pressure*1e3:.0f} kPa")
print(f"Area fraction per pressure: {coefficient:.5f} per MPa")
print(f"Saturation pressure: {p_sat:.3f} MPa")
print(f"p / saturation pressure: {pressure/p_sat:.4f}")
for p, d, n, f in table:
    print(f"At {p*1e3:.0f} kPa: d = {d:.2f} um, contacts = {n*1e6:.3f} per mm^2,"
          f" area = {100*f:.4f} %")
print(f"Formula area at 20 kPa: {100*coefficient*pressure:.4f} %")
print(f"Mean contact area: {mean_area:.1f} um^2")
print(f"Mean contact load: {mean_load/1e3:.3f} mN")
print(f"Mean real contact pressure: {pressure/fraction:.2f} MPa")
print(f"Area/load relative to law at d = -s: {all_touch:.3f}")
print(f"Assumed yield stress: {yield_stress:.0f} MPa")
print(f"Largest axis stress difference / peak pressure: {stress_factor:.3f}")
print(f"Its depth / contact radius: {depth:.3f}")
print(f"Peak pressure at yield onset: {peak_yield:.2f} MPa")
print(f"Compression at yield onset: {delta_yield:.2f} um")
print(f"Fraction of contacts past onset: {yielded:.3f}")
print(f"Area factor, mean pressure capped at onset: {cap_factors[0]:.3f}")
print(f"Area factor, capped at 3 x yield stress: {cap_factors[1]:.4f}")
print(f"Slurry viscosity: {viscosity*1e3:.0f} mPa s")
print(f"Sliding speed: {speed:.0f} m/s")
print(f"Land length between grooves: {land*1e3:.0f} mm")
print(f"Best wedge inlet/outlet gap ratio: {wedge.x:.2f}")
print(f"Best wedge mean pressure coefficient: {-wedge.fun:.4f}")
print(f"Slurry pressure estimate: {fluid_kPa:.2f} kPa")
print(f"Slurry / nominal pressure, outlet gap fixed at d: {fluid_kPa/(pressure*1e3):.3f}")
print(f"Pad thickness: {thickness/1e3:.0f} mm")
print(f"Rms neighbour displacement: {coupling:.3f} um")
print(f"Rms neighbour displacement / s: {coupling/s:.3f}")
print(f"Gaussian heights, area at 20 kPa: {100*gauss_fraction:.4f} %")
print(f"Gaussian heights, area growth 20 to 40 kPa: {gauss_growth:.3f}")
print(f"Area at 20 kPa, modulus down 20 %: {100*soft_fraction:.4f} %")
print(f"Assumed adhesion energy: {adhesion_energy:.2f} J/m^2")
print(f"Adhesion / elastic energy: {adhesion_ratio:.5f}")
print(f"Contact radius at delta = s: {contact_radius:.2f} um")
print(f"Contact radius / tip radius: {contact_radius/R:.3f}")
print(f"Parabola error at that contact edge: {100*profile_error:.2f} %")
print("PASS")
```

Output:

```
Young modulus of pad: 100 MPa
Poisson ratio of pad: 0.4
Contact modulus Estar: 119.05 MPa
Tip radius R: 50 um
Height decay length s: 3 um
Asperity density eta: 200 per mm^2
Nominal pressure p: 20 kPa
Area fraction per pressure: 0.06078 per MPa
Saturation pressure: 1.551 MPa
p / saturation pressure: 0.0129
At 10 kPa: d = 15.13 um, contacts = 1.290 per mm^2, area = 0.0608 %
At 20 kPa: d = 13.05 um, contacts = 2.580 per mm^2, area = 0.1216 %
At 40 kPa: d = 10.97 um, contacts = 5.159 per mm^2, area = 0.2431 %
Formula area at 20 kPa: 0.1216 %
Mean contact area: 471.2 um^2
Mean contact load: 7.753 mN
Mean real contact pressure: 16.45 MPa
Area/load relative to law at d = -s: 0.866
Assumed yield stress: 10 MPa
Largest axis stress difference / peak pressure: 0.575
Its depth / contact radius: 0.514
Peak pressure at yield onset: 17.38 MPa
Compression at yield onset: 2.63 um
Fraction of contacts past onset: 0.416
Area factor, mean pressure capped at onset: 1.497
Area factor, capped at 3 x yield stress: 1.0032
Slurry viscosity: 1 mPa s
Sliding speed: 1 m/s
Land length between grooves: 2 mm
Best wedge inlet/outlet gap ratio: 2.19
Best wedge mean pressure coefficient: 0.1602
Slurry pressure estimate: 1.88 kPa
Slurry / nominal pressure, outlet gap fixed at d: 0.094
Pad thickness: 2 mm
Rms neighbour displacement: 0.347 um
Rms neighbour displacement / s: 0.116
Gaussian heights, area at 20 kPa: 0.1964 %
Gaussian heights, area growth 20 to 40 kPa: 1.917
Area at 20 kPa, modulus down 20 %: 0.1520 %
Assumed adhesion energy: 0.05 J/m^2
Adhesion / elastic energy: 0.00101
Contact radius at delta = s: 12.25 um
Contact radius / tip radius: 0.245
Parabola error at that contact edge: 1.55 %
PASS
```
